## Question

**How wrong is the pair heat-current formula for embedded-atom nickel?**

My potential energy is $U=\sum_i U_i(\{\mathbf r_{ij}\})$ with $\mathbf r_{ij}=\mathbf r_j-\mathbf r_i$. The pair force
$$\mathbf F_{ij}=\frac{\partial U_i}{\partial \mathbf r_{ij}}-\frac{\partial U_j}{\partial \mathbf r_{ji}}$$
obeys Newton's third law. May I then use $\mathbf J_{\rm pair}=-\tfrac12\sum_{i,\,j\ne i}\mathbf r_{ij}(\mathbf F_{ij}\cdot\mathbf v_i)$ in a Green-Kubo run? At which wavelengths does it matter?

## Answer

**Newton's third law is not sufficient.** Let $E_i=\tfrac12 m_iv_i^2+U_i$ and define the volume-integrated current as $\frac{d}{dt}\sum_i\mathbf r_iE_i$. The chain rule and $\mathbf F_i=\sum_{j\ne i}\mathbf F_{ij}$ give
$$\dot E_i=\sum_{j\ne i}\left(\frac{\partial U_i}{\partial\mathbf r_{ij}}\cdot\mathbf v_j-\frac{\partial U_j}{\partial\mathbf r_{ji}}\cdot\mathbf v_i\right).$$
Multiplying by $\mathbf r_i$, summing, and swapping labels in the first term leaves, besides the convective part $\sum_i\mathbf v_iE_i$,
$$\mathbf J=\sum_{i,\,j\ne i}\mathbf r_{ij}\left(\frac{\partial U_j}{\partial\mathbf r_{ji}}\cdot\mathbf v_i\right),$$
$$\mathbf J-\mathbf J_{\rm pair}=\frac12\sum_{i,\,j\ne i}\mathbf r_{ij}\left[\left(\frac{\partial U_i}{\partial\mathbf r_{ij}}+\frac{\partial U_j}{\partial\mathbf r_{ji}}\right)\cdot\mathbf v_i\right].$$
Opposite derivatives, $\partial U_i/\partial\mathbf r_{ij}=-\partial U_j/\partial\mathbf r_{ji}$, are sufficient for agreement. For arbitrary velocities, the necessary condition is weaker: the sum over $j$ of $\mathbf r_{ij}\otimes(\dots)$ must vanish for each $i$.

For the embedded-atom form $U_i=\tfrac12\sum_j\phi(r_{ij})+\Phi(\rho_i)$, $\rho_i=\sum_jf(r_{ij})$, the round bracket is $\hat{\mathbf r}_{ij}f'(r_{ij})[\Phi'(\rho_i)-\Phi'(\rho_j)]$. The error therefore needs density differences between neighbours.

### A solvable fcc model

Take nearest-neighbour $\phi$ and $f$, zero pressure, and a small longitudinal wave along [100], $u_n=A\cos(n\theta-\omega t)$. Here $n$ labels layers of spacing $b$ (half the cubic edge), and $\theta=qb$ with $0<\theta<\pi$.

Zero pressure makes $\tfrac12\phi'+\Phi'f'=0$ at rest, so the current starts at order $A^2$, and the convective part does not contribute at that order. Define
$$K=2(\phi''+2\Phi'f''),\qquad G=8\Phi''f'^2,$$
with $K>0$, $G\ge0$. Summing over neighbours gives the current per atom
$$j_n=-b\,\dot u_n\left[\tfrac K2(u_{n+1}-u_{n-1})+G(u_{n+2}-u_{n-2})\right].$$
The pair formula replaces the neighbour's density change by the mean of both atoms' changes, so the $G$ term becomes $G[\tfrac12(u_{n+2}-u_{n-2})+u_{n+1}-u_{n-1}]$. Averaging over a cycle,
$$\bar j=j_0(1-\eta x),\qquad \bar j_{\rm pair}=j_0\left(1-\tfrac12\eta x\right),$$
$$j_0=\tfrac12bA^2\omega(K+4G)\sin\theta,\quad x=1-\cos\theta,\quad \eta=\frac{4G}{K+4G}.$$
**The pair formula keeps half of the embedding correction.** As a check, $m\omega^2=4\left[K\sin^2(\theta/2)+G\sin^2\theta\right]$ makes $\bar j$ equal to energy per atom times group velocity.

### Dimensional analysis

The six quantities $m,K,G,b,q,A$ contain three dimensions, hence three groups: $G/K$, $qb$ and $A/b$. At order $A^2$ the amplitude cancels from the relative error, leaving
$$\delta=\frac{\bar j_{\rm pair}}{\bar j}-1=\frac{\eta x}{2(1-\eta x)}.$$

### Limits

- **Long waves**, $\theta\to0$: $\delta=\frac{\eta\theta^2}{4}\left[1+\left(\frac\eta2-\frac1{12}\right)\theta^2+\dots\right]$.
- **Zone end**, $\theta=\pi-\epsilon$, $\eta<\tfrac12$: $\delta=\frac{\eta}{1-2\eta}-\frac{\eta\epsilon^2}{4(1-2\eta)^2}+\dots$. Both currents vanish there, but $\delta$ has this limit.
- **Weak embedding**, $\eta\to0$: $\delta=\frac{\eta x}{2}(1+\eta x+\dots)$.
- **Dominant embedding**, $\eta\to1$ at fixed $\cos\theta\ne0$: $\delta=\frac{x}{2\cos\theta}-(1-\eta)\frac{x}{2\cos^2\theta}+\dots$.

### Crossovers

Equating the leading long-wave and zone-end terms gives $\theta_c=2/\sqrt{1-2\eta}$, provided this is below $\pi$. For $\eta>\tfrac12$, the true current reverses at $\cos\theta_*=1-1/\eta$, while the pair current stays positive.

### Numbers for nickel

Long waves give $C_{11}=(K+4G)/(2b)$. The embedding curvature $\Phi''$ responds to volume strain and adds $2G/b$ to $C_{12}$ but nothing to $C_{44}$; the effective pair term $K$ contributes $K/(4b)$ to both. Hence
$$\eta=\frac{C_{12}-C_{44}}{C_{11}}.$$
The room-temperature values compiled by D. N. Blaschke, $C_{11}=$ 248.1, $C_{12}=$ 154.9 and $C_{44}=$ 124.2 GPa, give $\eta=$ 0.124. With an assumed $b=$ 0.18 nm, the model has $K=$ 78.3 N/m and $G=$ 2.76 N/m. This fits $C_{11}$ and $C_{12}-C_{44}$; the model's own $C_{44}=K/(4b)$ is 109 GPa.

| Wavelength | $\delta$ | $\eta\theta^2/4$ |
|---|---|---|
| $8b$ | 0.0188 | 0.0191 |
| $4b$ | 0.0706 | 0.0763 |
| $2b$ (limit) | 0.164 | 0.305 |

The crossover is at $\theta_c=$ 2.31, a wavelength of 0.491 nm. An error of $\delta=$ 0.01 is reached at 1.98 nm; longer waves have smaller errors.

If $A$ varies slowly over a cycle, the pair formula multiplies this mode's cycle-averaged current autocorrelation by $(1+\delta)^2$, which tends to 1.36 at the zone end. So use the full $\mathbf J$ for your Green-Kubo run.